\section{Energy transfer from a molecule to a soft surface oscillator}

At the same mass and incident speed, a molecule that turns around slowly on the time scale of a surface vibration transfers less energy to it than one that turns around abruptly. This tutorial derives the suppression factor for an exponential repulsion, then the probability that the collision leaves the vibrations of the solid in their initial quantum states.

\subsection{Model and conventions}

The surface is represented by a cube of mass $M$, bound to a fixed lattice by a spring of angular frequency $\omega$. Its displacement $y$ and the molecular coordinate $z$ are both measured along the outward surface normal. A molecule of mass $m$ arrives at normal incidence with speed $u$ and kinetic energy $E=mu^2/2$. The total energy is
\begin{equation}
H=\frac{m\dot z^2}{2}+A\,e^{-(z-y)/d}+\frac{M\dot y^2}{2}+\frac{M\omega^2y^2}{2},
\label{eq:H}
\end{equation}
where $A>0$ and $d$ is the decay length of the repulsion. The mass ratio is $\mu=m/M$. The derivation rests on these premises:
\begin{itemize}
\item The molecule is a structureless particle, and its interaction with the surface is the repulsion in \eqref{eq:H}.
\item The mass ratio is small, $\mu\ll1$.
\item The vibrational displacement is small compared with $d$, so the coupling is kept to first order in $y/d$.
\item The energy exchanged, including a single quantum $\hbar\omega$, is small compared with $E$, so the molecule follows a prescribed classical path.
\item Before the collision the oscillator is in thermal equilibrium at the surface temperature $T_s$.
\end{itemize}

The role of $\mu$ appears in scaled variables. Let $z_t$ be the turning point for a cube fixed at $y=0$, so that $Ae^{-z_t/d}=E$. Define $s=ut/(2d)$, $Z=(z-z_t)/d$, $Y=y/d$ and
\begin{equation}
\xi=\frac{\pi\omega d}{u}.
\label{eq:xi}
\end{equation}
Newton's equations for \eqref{eq:H} become
\begin{equation}
\frac{d^2Z}{ds^2}=2e^{-(Z-Y)},\qquad
\frac{d^2Y}{ds^2}=-\left(\frac{2\xi}{\pi}\right)^2Y-2\mu\,e^{-(Z-Y)}.
\label{eq:scaled}
\end{equation}
For a cube initially at rest, the drive of $Y$ carries a factor $\mu$. At fixed $\xi$, the response $Y$ is therefore of order $\mu$, and the leading-order path of the molecule follows from setting $Y=0$ in the first equation.

\subsection{Step 1: the path and the force}

For the fixed cube, energy conservation and Newton's law read
\begin{equation}
\dot z^2=u^2\left(1-e^{-(z-z_t)/d}\right),\qquad
\ddot z=\frac{u^2}{2d}\,e^{-(z-z_t)/d}.
\label{eq:newton}
\end{equation}
Introduce $q=e^{(z-z_t)/(2d)}$. Differentiating twice and inserting \eqref{eq:newton} gives
\begin{equation}
\ddot q=q\left(\frac{\ddot z}{2d}+\frac{\dot z^2}{4d^2}\right)
=q\,\frac{u^2}{4d^2}\left(q^{-2}+1-q^{-2}\right)
=\left(\frac{u}{2d}\right)^2q .
\end{equation}
Place the turning point at $t=0$, where $q=1$ and $\dot q=0$. The solution is $q=\cosh(ut/2d)$. The repulsive energy along the path is $E/q^2$, and its gradient has magnitude
\begin{equation}
F(t)=\frac{E}{d}\,\mathrm{sech}^2\!\left(\frac{ut}{2d}\right).
\label{eq:force}
\end{equation}
The force on the cube is $-F(t)$, because the molecule pushes it into the solid.

\subsection{Step 2: the force at the vibrational frequency}

The oscillator responds to the Fourier component
\begin{equation}
J=\int_{-\infty}^{\infty}F(t)\,e^{i\omega t}\,dt .
\end{equation}
With $s=ut/(2d)$ and $k=2\omega d/u$, this becomes $J=(2E/u)\,G(k)$, where
\begin{equation}
G(k)=\int_{-\infty}^{\infty}\mathrm{sech}^2 s\;e^{iks}\,ds .
\end{equation}
Integrate the same function counterclockwise around the rectangle with corners $\pm R$ and $\pm R+i\pi$. On the vertical sides $|\cosh(\pm R+iv)|^2=\sinh^2R+\cos^2v\ge\sinh^2R$, so their contributions vanish as $R\to\infty$. Since $\mathrm{sech}^2$ has period $i\pi$, the upper side contributes $-e^{-\pi k}G(k)$.

The rectangle encloses one pole, at $s=i\pi/2$. Setting $s=i\pi/2+\epsilon$ gives $\cosh s=i\sinh\epsilon$. The integrand near the pole is therefore
\begin{equation}
-\frac{e^{-\pi k/2}}{\epsilon^2}\left(1+ik\epsilon+\ldots\right),
\end{equation}
with residue $-ik\,e^{-\pi k/2}$. The residue theorem yields
\begin{equation}
\left(1-e^{-\pi k}\right)G(k)=2\pi k\,e^{-\pi k/2},
\qquad
G(k)=\frac{\pi k}{\sinh(\pi k/2)} .
\end{equation}
Because $\pi k/2=\xi$ and $E=mu^2/2$,
\begin{equation}
J=\frac{4E}{u}\,\frac{\xi}{\sinh\xi}=2mu\,\frac{\xi}{\sinh\xi}.
\label{eq:J}
\end{equation}
For $\xi\to0$ this is $2mu$, the momentum delivered when the molecule reverses its velocity.

\subsection{Step 3: the mean energy transfer}

The driven cube obeys $M(\ddot y+\omega^2y)=-F(t)$. Combine its velocity and displacement into $\alpha=\dot y+i\omega y$. Then
\begin{equation}
\dot\alpha=i\omega\alpha-\frac{F}{M},\qquad
\frac{d}{dt}\left(\alpha e^{-i\omega t}\right)=-\frac{F}{M}e^{-i\omega t}.
\end{equation}
Let $\beta=\alpha e^{-i\omega t}$, with initial value $\beta_i$ and final value $\beta_f$. Since $F$ is real and even in time, integration gives $\beta_f=\beta_i-J/M$. The oscillator energy is $M|\beta|^2/2$, so its change is
\begin{equation}
\frac{M}{2}\left(|\beta_f|^2-|\beta_i|^2\right)
=\frac{J^2}{2M}-J\,\mathrm{Re}\,\beta_i .
\end{equation}
In thermal equilibrium the phase of $\beta_i$ is uniformly distributed, and the last term averages to zero. Inserting \eqref{eq:J} gives the mean transfer
\begin{equation}
\Delta E=\frac{J^2}{2M}=4\mu E\left(\frac{\xi}{\sinh\xi}\right)^2 .
\label{eq:dE}
\end{equation}

The two limits are
\begin{equation}
\Delta E\to4\mu E\quad(\xi\to0),\qquad
\Delta E\to16\mu E\,\xi^2e^{-2\xi}\quad(\xi\to\infty).
\end{equation}
The first is the sudden limit, and the second is the adiabatic limit with its exponential suppression.

The sensitivity to $d$ follows by differentiating the logarithm of \eqref{eq:dE}. At fixed $m$, $M$, $\omega$ and $u$,
\begin{equation}
\frac{\partial\ln\Delta E}{\partial\ln d}=2\left(1-\xi\coth\xi\right).
\label{eq:sens}
\end{equation}
This is negative for $\xi>0$ because $\tanh\xi<\xi$. A softer repulsion, with larger $d$, therefore transfers less energy.

\subsection{Step 4: the quantum oscillator}

Expanding the repulsion to first order in $y/d$ gives the coupling $F(t)\,y$. The zeroth-order term is a number along the prescribed path and affects the phase of the state. Write
\begin{equation}
y=\sqrt{\frac{\hbar}{2M\omega}}\left(a+a^\dagger\right),\qquad [a,a^\dagger]=1 .
\end{equation}
In the interaction picture the coupling is
\begin{equation}
H_I(t)=F(t)\sqrt{\frac{\hbar}{2M\omega}}
\left(a e^{-i\omega t}+a^\dagger e^{i\omega t}\right).
\end{equation}
The commutator $[H_I(t),H_I(t')]$ is a number. Time ordering therefore contributes a phase $\varphi$, and the evolution operator for the whole collision is
\begin{equation}
S=e^{i\varphi}\exp\!\left[-ig(a+a^\dagger)\right],\qquad
g^2=\frac{J^2}{2M\hbar\omega}=\frac{\Delta E}{\hbar\omega}.
\label{eq:S}
\end{equation}

Let $\langle\ldots\rangle$ denote the thermal average. Bloch's theorem states that a Hermitian linear combination $L$ of $a$ and $a^\dagger$ satisfies $\langle e^{iL}\rangle=e^{-\langle L^2\rangle/2}$ for a harmonic oscillator in equilibrium. Also,
\begin{equation}
\left\langle(a+a^\dagger)^2\right\rangle=2\bar n+1=C,\qquad
C=\coth\frac{\hbar\omega}{2k_BT_s},
\end{equation}
where $\bar n$ is the mean occupation number. The squared thermal mean amplitude is thus
\begin{equation}
|\langle S\rangle|^2=e^{-2W},\qquad
2W=\frac{\Delta E}{\hbar\omega}\coth\frac{\hbar\omega}{2k_BT_s}.
\label{eq:W}
\end{equation}

\subsection{Step 5: from amplitude to probability}

The squared mean amplitude must be distinguished from the mean of squared amplitudes, which gives a probability. Let $P_\ell$ be the probability that one oscillator gains $\ell$ quanta, with negative $\ell$ for a loss. With $N=a^\dagger a$, its generating function is
\begin{equation}
\chi(\theta)=\sum_\ell P_\ell e^{i\ell\theta}
=\left\langle S^\dagger e^{i\theta N}Se^{-i\theta N}\right\rangle .
\end{equation}
The factors $e^{\pm i\theta N}$ replace $a$ in $S$ by $ae^{-i\theta}$ and $a^\dagger$ by $a^\dagger e^{i\theta}$. Combining the two exponentials with the Baker--Campbell--Hausdorff formula produces the factor $e^{ig^2\sin\theta}$ and a single exponential of
\begin{equation}
ig\left[(1-e^{-i\theta})a+(1-e^{i\theta})a^\dagger\right].
\end{equation}
Bloch's theorem and $|1-e^{-i\theta}|^2=2(1-\cos\theta)$ then give
\begin{equation}
\chi(\theta)=\exp\!\left[-g^2C(1-\cos\theta)+ig^2\sin\theta\right].
\label{eq:chi}
\end{equation}
The mean number of quanta gained is $-i\chi'(0)=g^2$. The mean energy gain is therefore $g^2\hbar\omega=\Delta E$ at every $T_s$, in agreement with \eqref{eq:dE}.

The probability of no net exchange is the average of $\chi$ over $\theta$. Write
\begin{equation}
C\cos\theta+i\sin\theta=\frac{C+1}{2}e^{i\theta}+\frac{C-1}{2}e^{-i\theta}.
\end{equation}
When the exponentials of the two terms are expanded, equal powers survive the average:
\begin{equation}
P_0=e^{-2W}\sum_{j=0}^{\infty}\frac{1}{(j!)^2}
\left[\frac{g^4(C^2-1)}{4}\right]^j .
\end{equation}
The sum is a modified Bessel function. Since $C^2-1=\mathrm{csch}^2(\hbar\omega/2k_BT_s)$,
\begin{equation}
P_0=e^{-2W}I_0(X),\qquad
X=\frac{\Delta E}{\hbar\omega}\,\mathrm{csch}\frac{\hbar\omega}{2k_BT_s}.
\label{eq:P0}
\end{equation}
For $T_s\to0$, $X\to0$ and $P_0=e^{-2W}=e^{-\Delta E/\hbar\omega}$. At finite temperature a single oscillator has $P_0>e^{-2W}$.

The factor $I_0$ disappears from the probability that no mode changes its occupation number when the motion is shared by many modes of a solid. Let $y=\sum_j q_j/\sqrt n$, where the $n$ modes $q_j$ are independent, have mass $M$ and lie in a band around $\omega$ narrow enough to give all of them the same $J$ and $C$. Each mode then has $g_j^2=g^2/n$. The probability that no mode changes its occupation number is the product of $n$ equal factors \eqref{eq:P0}:
\begin{equation}
P_{\mathrm{el}}=e^{-2W}\left[I_0\!\left(\frac{X}{n}\right)\right]^n
\longrightarrow e^{-2W}\qquad(n\to\infty).
\label{eq:Pel}
\end{equation}
The limit follows from $I_0(X/n)=1+X^2/(4n^2)+\ldots$. Thus $e^{-2W}$ is the probability that no mode changes its occupation number, for a narrow band of many modes, while \eqref{eq:P0} applies to one isolated oscillator.

\subsection{Numerical illustration: H$_2$ on LiF(001)}

Consider H$_2$ with a mass of 2.016 amu and a normal-incidence energy of 0.5 eV, striking LiF(001) at 300 K. The decay length is an assumed 0.4 \AA. The cube is assumed to have the mass of one Li and one F atom, 6.94 amu plus 18.998 amu. Its frequency is assumed to be $\omega=k_B\Theta_D/\hbar$, with the compiled Debye temperature $\Theta_D=$ 732 K (R\aa sander 2015). The results below belong to this model.

The speed is 6.92 km/s and the vibrational quantum is 63.1 meV. Equation \eqref{eq:xi} gives $\xi=$ 1.74, and the suppression factor is
\begin{equation}
\left(\frac{\xi}{\sinh\xi}\right)^2=0.397.
\end{equation}
The sudden limit $4\mu E$ is 155 meV. Equation \eqref{eq:dE} reduces it to $\Delta E=$ 61.7 meV.

The small parameters of the premises are $\mu=$ 0.0777, $\hbar\omega/E=$ 0.126, $\Delta E/E=$ 0.123 and a thermal root-mean-square displacement of 0.0975 in units of $d$. Each is below one fifth. The logarithmic sensitivity \eqref{eq:sens} is −1.70, so a small fractional increase in $d$ changes $\Delta E$ by this multiple of that fraction.

For the quantum result, $\Delta E/\hbar\omega=$ 0.978 and $2W=$ 1.16. The probability that no mode in a narrow band of many modes changes its occupation number is
\begin{equation}
P_{\mathrm{el}}=e^{-2W}=0.312.
\end{equation}
If the same coupling acts on one isolated oscillator, \eqref{eq:P0} gives $P_0=$ 0.344.